# Anti-Bragg Intensity Oscillations in Perfect Layer-by-Layer Growth: verification in Python

```python
"""
Result under test: for perfect layer-by-layer growth of a crystal on itself,
the kinematic specular intensity relative to the smooth surface is
    I/I0 = 1 - 4*theta*(1-theta)*sin(phase/2)**2,
which is (1-2*theta)**2 at the anti-Bragg condition phase = pi.

theta : filled fraction of the layer now growing
phase : momentum transfer q times layer spacing d
loss  : small amplitude attenuation per substrate layer (removes the back face)
Direct side: explicit layer sums and a Fourier transform over surface columns.
Lateral coordinates are in units of the column spacing.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

SIDE = 40
COLUMNS = SIDE * SIDE
LOSS = 1e-5
TOL = 1e-4  # finite loss changes relative intensities by order LOSS
rng = np.random.default_rng(7)


def substrate_sum(phase, loss):
    """Explicit sum over substrate layers down to negligible amplitude."""
    n = np.arange(int(32 / loss))
    return np.exp(-(loss + 1j * phase) * n).sum()


def spectrum(heights, phase, substrate, ratio=1.0):
    """Intensity in every lateral Fourier channel, relative to smooth surface."""
    amplitude = np.full(heights.shape, substrate, dtype=complex)
    for m in range(1, int(heights.max()) + 1):
        amplitude += ratio * (heights >= m) * np.exp(1j * phase * m)
    channels = np.fft.fft2(amplitude) / heights.size
    return np.abs(channels) ** 2 / abs(substrate) ** 2


def random_surface(full_layers, theta):
    heights = np.full(COLUMNS, full_layers)
    heights[rng.permutation(COLUMNS)[:round(theta * COLUMNS)]] += 1
    return heights.reshape(SIDE, SIDE)


# Geometry: atomic units for the derivation, SI for the independent check
d_ang, energy_ev = 2.0, 10000.0
bohr_ang = const.physical_constants["Bohr radius"][0] * 1e10
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
k_au = energy_ev / hartree_ev * const.fine_structure
q_au = np.pi / (d_ang / bohr_ang)
alpha = np.arcsin(q_au / (2 * k_au))
wavelength_ang = const.h * const.c / (energy_ev * const.e) * 1e10
path_ratio = 2 * d_ang * np.sin(alpha) / wavelength_ang
assert abs(path_ratio - 0.5) < 1e-7

print(f"layer spacing d = {d_ang:.1f} angstrom")
print(f"photon energy = {energy_ev:.0f} eV")
print(f"wavelength = {wavelength_ang:.4f} angstrom")
print(f"anti-Bragg q = {q_au / bohr_ang:.4f} 1/angstrom = {q_au:.4f} 1/bohr")
print(f"grazing angle = {np.degrees(alpha):.3f} degrees")
print(f"path difference / wavelength = {path_ratio:.4f}")

# General law for specular and diffuse parts, at several phases and layers
for phase in (0.5 * np.pi, np.pi, 1.3 * np.pi, 3 * np.pi):
    sub = substrate_sum(phase, LOSS)
    for full in (0, 1, 2, 3):
        for theta in (0.1, 0.25, 0.5, 0.8):
            s = spectrum(random_surface(full, theta), phase, sub)
            lost = 4 * theta * (1 - theta) * np.sin(phase / 2) ** 2
            assert abs(s[0, 0] - (1 - lost)) < TOL
            assert abs(s.sum() - s[0, 0] - lost) < TOL

S = substrate_sum(np.pi, LOSS)
assert abs(S - 0.5) < TOL
print(f"substrate amplitude / one-layer amplitude = {S.real:.4f}")
print("anti-Bragg: full layers, theta, specular I/I0, diffuse I/I0")
for full in (0, 1):
    for theta in (0.0, 0.1, 0.25, 0.5, 0.75, 0.9, 1.0):
        s = spectrum(random_surface(full, theta), np.pi, S)
        assert abs(s[0, 0] - (1 - 2 * theta) ** 2) < TOL
        print(f"  {full}  {theta:.2f}  {s[0, 0]:.4f}  {s.sum() - s[0, 0]:.4f}")

sub_quarter = substrate_sum(np.pi / 2, LOSS)
half_quarter = spectrum(random_surface(0, 0.5), np.pi / 2, sub_quarter)[0, 0]
print(f"I/I0 at theta=0.5 for qd=pi/2: {half_quarter:.4f}")


def direct_intensity(theta):
    return abs(S + theta * np.exp(1j * np.pi)) ** 2 / abs(S) ** 2


mean_intensity = quad(direct_intensity, 0, 1)[0]
assert abs(mean_intensity - 1 / 3) < TOL
print(f"mean I/I0 over one layer = {mean_intensity:.4f}")
target = 0.36
low = brentq(lambda x: direct_intensity(x) - target, 0, 0.5)
high = brentq(lambda x: direct_intensity(x) - target, 0.5, 1)
assert abs(low - (1 - np.sqrt(target)) / 2) < TOL
assert abs(high - (1 + np.sqrt(target)) / 2) < TOL
print(f"I/I0 = {target:.2f} gives theta = {low:.4f} or {high:.4f}")

# Detector acceptance: channels within two steps of the specular one
near = np.abs(np.fft.fftfreq(SIDE) * SIDE) < 2.5
window = np.outer(near, near)
stripe = np.zeros((SIDE, SIDE), dtype=int)
stripe[:, :SIDE // 2] = 1
s_random = spectrum(random_surface(0, 0.5), np.pi, S)
s_stripe = spectrum(stripe, np.pi, S)
assert abs(s_random[0, 0] - s_stripe[0, 0]) < TOL
seen_random, seen_stripe = s_random[window].sum(), s_stripe[window].sum()
assert seen_stripe > 5 * seen_random
print(f"columns per side = {SIDE}, detector channels = {window.sum()}")
print(f"theta=0.5, detected I/I0, scattered atoms = {seen_random:.4f}")
print(f"theta=0.5, detected I/I0, stripe of {SIDE // 2} columns = {seen_stripe:.4f}")

# Second layer starts before the first is full, at total coverage one
delta = 0.05
moved = round(delta * COLUMNS)
early = np.ones(COLUMNS, dtype=int)
order = rng.permutation(COLUMNS)
early[order[:moved]] = 0
early[order[moved:2 * moved]] = 2
early_I = spectrum(early.reshape(SIDE, SIDE), np.pi, S)[0, 0]
assert abs(early_I - (1 - 4 * delta) ** 2) < TOL
print(f"early nucleation, delta = {delta:.2f}: I/I0 = {early_I:.4f}")

# A general distribution of exposed heights
mixed = rng.integers(0, 5, (SIDE, SIDE))
balance = np.mean(mixed % 2 == 0) - np.mean(mixed % 2 == 1)
assert abs(spectrum(mixed, np.pi, S)[0, 0] - balance ** 2) < TOL

# No transport between layers, each atom sitting directly on top of the one
# below: integrate the layer filling equations
layers = 30


def filling(_, cover):
    return np.concatenate(([1.0], cover[:-1])) - cover


totals = np.array([0.5, 1.0, 2.0])
growth = solve_ivp(filling, (0, 2), np.zeros(layers), t_eval=totals,
                   rtol=1e-10, atol=1e-12)
assert growth.success
signs = (-1.0) ** np.arange(1, layers + 1)
no_transport = np.abs(S + signs @ growth.y) ** 2 / abs(S) ** 2
assert np.allclose(no_transport, np.exp(-4 * totals), rtol=0, atol=1e-5)
for total, value in zip(totals, no_transport):
    print(f"no interlayer transport, coverage {total:.1f}: I/I0 = {value:.5f}")

# Film whose layers scatter differently from those of the substrate
ratio = 0.6
print(f"unlike film, scattering ratio = {ratio:.1f}")
for full, theta in ((0, 0.5), (0, 1.0), (1, 0.5), (1, 1.0)):
    value = spectrum(random_surface(full, theta), np.pi, S, ratio)[0, 0]
    filled = theta if full == 0 else 1 - theta
    assert abs(value - (1 - 2 * ratio * filled) ** 2) < TOL
    print(f"  total coverage {full + theta:.1f}: I/I0 = {value:.4f}")

# Loss counted from the original surface, with none in the growing layer,
# shifts the zero; an undamped slab depends on parity
for loss in (0.1, 0.01):
    damped = substrate_sum(np.pi, loss).real
    zero = brentq(lambda x: damped - x, 0, 1)
    assert abs(zero - 0.5 - loss / 4) < loss ** 3
    print(f"loss per layer {loss:.2f}: intensity zero at theta = {zero:.5f}")
slab_even = np.sum((-1.0) ** np.arange(1000))
slab_odd = np.sum((-1.0) ** np.arange(1001))
assert slab_even == 0 and slab_odd == 1
odd_full = (slab_odd - 1.0) ** 2 / slab_odd ** 2
assert odd_full < TOL
print(f"undamped slab amplitude, 1000 layers = {slab_even:.1f}")
print(f"undamped slab amplitude, 1001 layers = {slab_odd:.1f}")
print(f"1001-layer slab plus one full layer: I/I0 = {odd_full:.4f}")

print("every check passed")
```

Output:

```
layer spacing d = 2.0 angstrom
photon energy = 10000 eV
wavelength = 1.2398 angstrom
anti-Bragg q = 1.5708 1/angstrom = 0.8312 1/bohr
grazing angle = 8.916 degrees
path difference / wavelength = 0.5000
substrate amplitude / one-layer amplitude = 0.5000
anti-Bragg: full layers, theta, specular I/I0, diffuse I/I0
  0  0.00  1.0000  0.0000
  0  0.10  0.6400  0.3600
  0  0.25  0.2500  0.7500
  0  0.50  0.0000  1.0000
  0  0.75  0.2500  0.7500
  0  0.90  0.6400  0.3600
  0  1.00  1.0000  0.0000
  1  0.00  1.0000  0.0000
  1  0.10  0.6400  0.3600
  1  0.25  0.2500  0.7500
  1  0.50  0.0000  1.0000
  1  0.75  0.2500  0.7500
  1  0.90  0.6400  0.3600
  1  1.00  1.0000  0.0000
I/I0 at theta=0.5 for qd=pi/2: 0.5000
mean I/I0 over one layer = 0.3333
I/I0 = 0.36 gives theta = 0.2000 or 0.8000
columns per side = 40, detector channels = 25
theta=0.5, detected I/I0, scattered atoms = 0.0122
theta=0.5, detected I/I0, stripe of 20 columns = 0.8122
early nucleation, delta = 0.05: I/I0 = 0.6400
no interlayer transport, coverage 0.5: I/I0 = 0.13534
no interlayer transport, coverage 1.0: I/I0 = 0.01832
no interlayer transport, coverage 2.0: I/I0 = 0.00034
unlike film, scattering ratio = 0.6
  total coverage 0.5: I/I0 = 0.1600
  total coverage 1.0: I/I0 = 0.0400
  total coverage 1.5: I/I0 = 0.1600
  total coverage 2.0: I/I0 = 1.0000
loss per layer 0.10: intensity zero at theta = 0.52498
loss per layer 0.01: intensity zero at theta = 0.50250
undamped slab amplitude, 1000 layers = 0.0
undamped slab amplitude, 1001 layers = 1.0
1001-layer slab plus one full layer: I/I0 = 0.0000
every check passed
```
